# Orbital-Specific Virtuals, Union Pair Domains, and Compactness Against PAOs and PNOs, part 1

(Sections cited here and not found follow in the second part.)

## First half: from diagonal amplitudes to pair domains

**Q.** You want to give each occupied orbital its own small set of virtual orbitals. What is wrong with the virtual orbitals we already have?

**A.** The canonical virtual orbitals spread over the whole molecule, so a pair of localized electrons typically needs most of them. The number of double-excitation amplitudes per pair is then the square of the full virtual dimension. I want a smaller space for each pair, chosen by what the electrons of that pair do.

The setting is a closed-shell molecule with a restricted Hartree–Fock reference and real orbitals. The indices $i,j,k$ denote localized valence occupied orbitals, and the core is frozen. The indices $a,b$ denote canonical virtual orbitals with energies $\varepsilon_a$. The occupied Fock matrix $f_{ij}$ is not diagonal, because localization mixes the canonical occupied orbitals. I use Hartree atomic units, in which the formulas below have no extra factors; one hartree is two rydberg. The integrals are

$$K^{ij}_{ab}=(ia|jb)=\iint \frac{\phi_i(\mathbf r)\phi_a(\mathbf r)\,\phi_j(\mathbf r')\phi_b(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r' .$$

For fixed $i,j$ I treat $K^{ij}$ as a matrix in $a,b$.

**Q.** To choose the space by what the electrons do, you need the amplitudes. But those are what you are trying to compute.

**A.** An approximate set is enough for choosing the space. Start from second-order perturbation theory (MP2). For canonical occupied orbitals $m,n$ its amplitudes $x^{mn}_{ab}$ obey

$$K^{mn}_{ab}+(\varepsilon_a+\varepsilon_b-\varepsilon_m-\varepsilon_n)\,x^{mn}_{ab}=0 .$$

Let the localized orbitals be $\phi_i=\sum_m\phi_mU_{mi}$ with $U$ orthogonal, and let $X^{ij}_{ab}=\sum_{mn}U_{mi}U_{nj}x^{mn}_{ab}$. Multiply the equation by $U_{mi}U_{nj}$ and sum over $m,n$. The first term becomes $K^{ij}_{ab}$. For the term with $\varepsilon_m$, use $f_{ik}=\sum_mU_{mi}\varepsilon_mU_{mk}$ and $\sum_kU_{mk}U_{m'k}=\delta_{mm'}$:

$$\sum_k f_{ik}X^{kj}_{ab}=\sum_{mm'n}U_{mi}\varepsilon_m\Big(\sum_kU_{mk}U_{m'k}\Big)U_{nj}x^{m'n}_{ab}=\sum_{mn}U_{mi}U_{nj}\,\varepsilon_m x^{mn}_{ab}.$$

The term with $\varepsilon_n$ works in the same way, so

$$K^{ij}_{ab}+(\varepsilon_a+\varepsilon_b)X^{ij}_{ab}-\sum_k\big(f_{ik}X^{kj}_{ab}+X^{ik}_{ab}f_{kj}\big)=0. \tag{1}$$

The off-diagonal $f_{ik}$ couple different pairs. If they are dropped, each pair can be solved alone:

$$T^{ij}_{ab}=-\frac{K^{ij}_{ab}}{\varepsilon_a+\varepsilon_b-f_{ii}-f_{jj}} . \tag{2}$$

These are the semicanonical amplitudes. I use $T$ to choose spaces, and $X$, with all couplings restored, to compute energies.

**Q.** Then define the orbital-specific virtuals.

**A.** Take the diagonal pair $i=j$. Since $(ia|ib)=(ib|ia)$ and the denominator is symmetric in $a,b$, the matrix $T^{ii}$ is real and symmetric. It therefore has orthonormal eigenvectors:

$$-T^{ii}=Q^i\,\mathrm{diag}(t^i_1,t^i_2,\dots)\,Q^{i\mathsf T},\qquad t^i_1\ge t^i_2\ge\cdots \tag{3}$$

The orbital-specific virtuals (OSVs) of $i$ are $\sum_a\phi_aQ^i_{ar}$. One keeps those with $t^i_r$ above a threshold.

**Q.** You order the eigenvalues of $-T^{ii}$ by value. If some were negative and large, you would throw away important vectors.

**A.** None is negative, and the proof gives more than that. The denominator in (2) is positive when the reference has a gap: $f_{ii}=\sum_mU_{mi}^2\varepsilon_m$ is a weighted average of occupied energies, so it lies below every $\varepsilon_a$. For positive $x$ we have $1/x=\int_0^\infty e^{-sx}ds$, hence

$$-T^{ij}_{ab}=\int_0^\infty ds\;e^{-s(\varepsilon_a-f_{ii})}\,e^{-s(\varepsilon_b-f_{jj})}\,(ia|jb).$$

One exponential carries the labels $i,a$ and the other $j,b$. Take arbitrary real numbers $c_{ia}$ and form

$$\rho_s(\mathbf r)=\sum_{ia}c_{ia}\,e^{-s(\varepsilon_a-f_{ii})}\phi_i(\mathbf r)\phi_a(\mathbf r).$$

Then

$$-\sum_{ia,jb}c_{ia}T^{ij}_{ab}c_{jb}=\int_0^\infty ds\,(\rho_s|\rho_s)\ge0. \tag{4}$$

The inequality holds because the Coulomb self-energy of a charge density is, in Fourier space, an integral of $4\pi|\hat\rho_s(\mathbf k)|^2/k^2$ with a positive weight. Choosing $c$ nonzero for one orbital $i$ gives $t^i_r\ge0$.

I tested (4) on propane in the 6-31G* basis with spherical d functions (58 basis functions), which gives 10 valence orbitals and 45 virtual orbitals. The smallest eigenvalue of the full $450\times450$ matrix is about $7\times10^{-9}$, so it is positive. The argument needs only positive denominators in (2). Because $f_{ii}$ is an average, they can stay positive even when the gap closes. The canonical MP2 denominators then reach zero, however, and the perturbation theory behind $T$ fails.

**Q.** In what sense are the leading OSVs the best choice for the diagonal pair?

**A.** In the sense of squared amplitude. Let $P$ project onto an $m$-dimensional virtual subspace, let $\|M\|^2=\sum_{ab}M_{ab}^2$, and split

$$M-PMP=(1-P)M+PM(1-P). \tag{5}$$

The two parts are orthogonal because $(1-P)P=0$. So, for $M=T^{ii}$,

$$\|M-PMP\|^2\ge\|(1-P)M\|^2=\mathrm{Tr}\,M^2-\mathrm{Tr}(PM^2).$$

It remains to find the largest possible $\mathrm{Tr}(PD)$ for a positive semidefinite matrix $D$, here $D=M^2$. Let $D$ have eigenvalues $n_1\ge n_2\ge\cdots$ and eigenvectors $v_k$. With $w_k=v_k^{\mathsf T}Pv_k$ we have $\mathrm{Tr}(PD)=\sum_kn_kw_k$, where $0\le w_k\le1$ and $\sum_kw_k=m$. Then

$$\sum_{k\le m}n_k-\sum_kn_kw_k=\sum_{k\le m}n_k(1-w_k)-\sum_{k>m}n_kw_k\ge n_m\Big(m-\sum_kw_k\Big)=0. \tag{6}$$

The inequality replaces each $n_k$ in the first sum by the smaller $n_m$, and each in the second by the larger $n_m$. So the leading eigenvectors are optimal. For them $PM(1-P)=0$, and the squared error is $\sum_{r>m}(t^i_r)^2$. This is a statement about amplitudes. The energy needs a separate argument.

**Q.** All this concerns two electrons in the same orbital. Why should $T^{ii}$ know anything about the correlation between $i$ and a different orbital $j$?

**A.** Because (4) holds for all orbitals together. Let $x$ and $y$ be virtual-space vectors. Put $x$ on orbital $i$ and $\lambda y$ on orbital $j$. Since $T^{ji}_{ba}=T^{ij}_{ab}$, the two cross terms are equal, and (4) reads

$$-x^{\mathsf T}T^{ii}x-2\lambda\,x^{\mathsf T}T^{ij}y-\lambda^2\,y^{\mathsf T}T^{jj}y\ge0\quad\text{for all real }\lambda .$$

A quadratic that never becomes negative has no positive discriminant:

$$\big(x^{\mathsf T}T^{ij}y\big)^2\le\big(-x^{\mathsf T}T^{ii}x\big)\big(-y^{\mathsf T}T^{jj}y\big). \tag{7}$$

If $x$ is an OSV of $i$ with a small $t^i_r$, every amplitude that takes an electron from $i$ into it is small, whatever the partner $j$ does.

**Q.** One small element is not a small total. There are many discarded vectors and many partners $y$.

**A.** The sum over partners can be done without loss. For a discarded OSV $q_r$ of $i$, let $w=T^{ij\,\mathsf T}q_r$, and in (7) choose $x=q_r$ and $y=w/\|w\|$. The left side becomes $\|w\|^2$. On the right, the first factor is $t^i_r$ and the second is at most the largest eigenvalue $t^j_1$. If $w=0$ there is nothing to prove. Summing over the discarded vectors, with $P_i$ the projector on the kept OSVs of $i$,

$$\|(1-P_i)T^{ij}\|^2\le t^j_1\,\delta_i,\qquad \delta_i=\sum_{r\ \mathrm{discarded}}t^i_r . \tag{8}$$

This was tested in propane for every pair and every truncation length. Where $\delta_i$ exceeds $10^{-6}$, the left side reaches at most 0.55 of the right side. That maximum belongs to a diagonal pair with no OSV kept. For two different orbitals the ratio stays below 0.22, and at the threshold $3.09\times10^{-3}$ used below it is under 0.07.

**Q.** So for different orbitals the bound is far from tight. What does it promise at a practical threshold?

**A.** For a single element, not much. The leading values for a C–C bond orbital are 0.0571, 0.0289, 0.0271, 0.0267 and 0.0103. A threshold used below is $3.09\times10^{-3}$. The two C–C bonds are equivalent by symmetry, so an OSV of one bond discarded just at the threshold can have an amplitude with the other bond of at most

$$\sqrt{0.00309\times0.0571}\approx0.013 .$$

This is a bound, not an estimate, and it is four times the threshold. The right side of (8) also contains no distance between $i$ and $j$, while the integrals $(ia|jb)$ fall off for remote orbitals. At this threshold the right side exceeds the whole of $\|T^{ij}\|^2$ for 66 of the 90 ordered pairs with $i\ne j$, and for them it promises nothing. So (8) guarantees that the OSVs are sufficient only once $\delta_i$ is small enough. How well they do at a practical threshold has to be computed, as in the second half.

**Q.** By your own argument the first index of $T^{ij}$ belongs to the OSVs of $i$ and the second to those of $j$. Then a rectangular block is enough. Why take the union of the two sets for both indices?

**A.** The rectangular block does approximate $T^{ij}$. But the closed-shell energy also contains the transposed amplitudes:

$$E=\sum_{ij}\sum_{ab}\big(2X^{ij}_{ab}-X^{ij}_{ba}\big)K^{ij}_{ab}. \tag{9}$$

In the transpose, the first index belongs to $j$ and the second to $i$. The energy could still be evaluated from the rectangular block alone, by moving the transposition to $K^{ij}$. But the block drops amplitudes that take an electron from $i$ into the OSVs of $j$, or from $j$ into those of $i$, when these lie outside the orbital's own set. Each is small, but together they matter. At the threshold $3.09\times10^{-3}$, the optimized MP2 energy has an error of 29 millihartree with rectangular blocks and 8.4 with unions, for 4863 and 16846 amplitudes. With a lower threshold the blocks do better at this accuracy by the number of amplitudes: at $10^{-3}$ they reach 8.0 millihartree with 13436 amplitudes, at the price of more OSVs per orbital. I choose the union because it treats both orders alike, which the form of the energy bound in the second half assumes. So I let $P$ project onto the span of the OSVs of $i$ and $j$ together, and use it for both indices. The symmetric and antisymmetric parts of the amplitudes then stay in the same space.

The bound carries over. From (5), and because removing a projector cannot reduce a norm,

$$\|T^{ij}-PT^{ij}P\|^2\le\|(1-P)T^{ij}\|^2+\|T^{ij}(1-P)\|^2\le t^j_1\delta_i+t^i_1\delta_j . \tag{10}$$

The last step uses that the union contains both sets, so what lies outside $P$ also lies outside $P_i$ and $P_j$. The second term is (8) with $i$ and $j$ exchanged.

**Q.** The two sets are not orthogonal to each other. You may be counting nearly the same vector twice.

**A.** The overlap matrix shows when that happens. Let $A$ and $B$ hold the kept OSVs of $i$ and $j$ as columns, and let $C=A^{\mathsf T}B$. The joined set has overlap matrix

$$\begin{pmatrix}1&C\\C^{\mathsf T}&1\end{pmatrix}.$$

If $Cv=\sigma u$ and $C^{\mathsf T}u=\sigma v$, then

$$\begin{pmatrix}1&C\\C^{\mathsf T}&1\end{pmatrix}\begin{pmatrix}u\\\pm v\end{pmatrix}=\begin{pmatrix}u\pm\sigma u\\\sigma v\pm v\end{pmatrix}=(1\pm\sigma)\begin{pmatrix}u\\\pm v\end{pmatrix}.$$

So the eigenvalues are $1\pm\sigma$, plus an eigenvalue 1 for each vector left without a partner when the sets differ in size. The singular value $\sigma$ is the cosine of an angle between the two spaces. For $\sigma=1$ they share a direction, and the eigenvalue $1-\sigma=0$ marks the duplicate. I remove eigenvalues below $10^{-4}$ and orthonormalize the rest. After a removal, (10) holds up to the small component that was dropped.

For the two C–C bonds at the threshold above, each set has 11 OSVs. The largest $\sigma$ is 0.9935, so the smallest eigenvalue is $1-0.9935=0.0065$. That is well above the cut, and the union has all 22 dimensions. The two closest directions differ by an angle of about $6.5^\circ$.

**Q.** So the union saves nothing: 11 and 11 make 22.

**A.** For that pair, yes, and the same is true of the whole molecule at this threshold. The ten orbitals have 94 OSVs in total. Each set appears in one diagonal pair and in nine off-diagonal pairs. Without any removal, the dimensions of the 55 pairs $i\le j$ would add up to $94\times10=940$, a mean of $940/55=17.09$. The computed mean is 17.09, so no vector was removed. The union pays about twice the size of one set for each off-diagonal pair. Whether that price is acceptable depends on the alternatives.

## Second half: comparison at equal accuracy

**Q.** Before you bring in the alternatives, state what you are carrying over.

**A.** The matrices $T^{ij}$ are the semicanonical amplitudes of localized orbitals $i,j$, and $X^{ij}$ are the MP2 amplitudes with all couplings $f_{ik}$. The OSVs of $i$ are the eigenvectors of $-T^{ii}$, with eigenvalues $t^i_r\ge0$. A pair domain has a projector $P$, used for both virtual indices; for OSVs it spans the union of the sets of $i$ and $j$. The largest value of $\mathrm{Tr}(PD)$ at fixed dimension is the sum of the leading eigenvalues of $D$, by (6). The norm is $\|M\|^2=\sum_{ab}M_{ab}^2$, and energies are in hartree.

**Q.** Then why not choose the best space for each pair directly, and forget the union?

**A.** That is the idea of pair natural orbitals (PNOs). For a pair amplitude matrix $M$, write $\tilde M=2M-M^{\mathsf T}$, the combination that appears in the energy (9), and define the pair density

$$D=\tilde MM^{\mathsf T}+\tilde M^{\mathsf T}M .$$

Split $M=S+A$ into its symmetric and antisymmetric parts. Then $M^{\mathsf T}=S-A$, $\tilde M=S+3A$ and $\tilde M^{\mathsf T}=S-3A$, so

$$D=(S+3A)(S-A)+(S-3A)(S+A)=2S^2-6A^2=2S^2+6AA^{\mathsf T}. \tag{11}$$

The mixed terms $-SA+3AS$ and $+SA-3AS$ cancel, and $-A^2=AA^{\mathsf T}$. Thus $D$ is positive semidefinite. The PNOs are its eigenvectors, computed from $M=T^{ij}$, and the eigenvalues $n_k$ are their weights.

For $i=j$ the antisymmetric part vanishes and $D=2(T^{ii})^2$. The PNOs of a diagonal pair are therefore its OSVs, with $n=2t^2$. I use $\sqrt{n/2}$ as the PNO selection measure, so that both thresholds have the same meaning for diagonal pairs. If there is one correlated orbital, the two methods are the same.

**Q.** Large weight in $D$ is your own definition of quality. What does it have to do with the error in the amplitudes?

**A.** It bounds that error, in the norm that suits the energy. Define

$$N(M)=\sum_{ab}\tilde M_{ab}M_{ab}=\|S\|^2+3\|A\|^2 ,$$

where the mixed terms vanish because a symmetric and an antisymmetric matrix are orthogonal. Projection keeps each symmetry. From (5),

$$\|S-PSP\|^2=\|(1-P)S\|^2+\|PS(1-P)\|^2\le2\|(1-P)S\|^2,$$

because $\|S(1-P)\|=\|(1-P)S\|$ by transposition. The same holds for $A$, whose transposition gives an irrelevant sign. Adding the $S$ part and three times the $A$ part gives

$$N(M-PMP)\le2\|(1-P)S\|^2+6\|(1-P)A\|^2=\mathrm{Tr}[(1-P)D]. \tag{12}$$

By (6), the leading PNOs make the right side as small as possible at a given dimension.

Orbital-specific virtuals and pair natural orbitals are now defined, and the weight of the pair density that a domain discards bounds the error in the amplitudes. What remains is to turn this into a bound on the energy, to compare both choices with projected atomic orbitals at equal accuracy, and to check the domains with coupled-cluster amplitudes.
